# Surface depletion and the Hall estimate of doping in gallium nitride

## Problem

An n-type gallium nitride film of thickness $d=500$ nm lies on an insulating substrate. Its net donor density is uniform, $N=1\times10^{17}$ cm$^{-3}$. At the free surface the conduction band is bent upward by 1 eV (a potential of $-1$ V) relative to the interior. A Hall measurement gives a sheet density, which is divided by $d$ to estimate the doping.

1. Show what the Hall voltage measures when the electron density depends on depth.
2. Find the width of the depleted surface layer, and show that the estimate falls about 20 percent below $N$.
3. The edge of the depleted layer is not sharp at 300 K. Find the correction.
4. Recover $N$ from the measured sheet density.
5. Determine how neutral donors, the Hall factor, depletion at the back and a conducting interface layer change the answer.

In parts 1 to 4 take all donors as ionised and the Hall factor as 1. Use the rough typical values $\kappa=9.5$ for the static dielectric constant and $\mu=500$ cm$^2$/Vs for the mobility.

## Solution

The algebra is in Gaussian units, with $e>0$ and electron charge $-e$. Depth $z$ runs from the surface, $z=0$, to the substrate, $z=d$.

### 1. What the Hall voltage measures

Let the magnetic field $B$ point along $z$ and the current $I$ flow along $x$ in a strip of width $w$. In a steady state the electric field has no curl. The film is uniform along its plane, so $\partial_zE_x=\partial_xE_z=0$, and likewise for $E_y$: every depth feels the same in-plane field.

An electron drifts with velocity $\mathbf v=-\mu(\mathbf E+\mathbf v\times\mathbf B/c)$. With $\mathbf j=-en\mathbf v$ and $\beta=\mu B/c$, the two components are

$$j_x=en\mu E_x-\beta j_y,\qquad j_y=en\mu E_y+\beta j_x .$$

If $\mu$ is the same at all depths, these equations can be integrated over $z$. Writing $K$ for current per unit width and $n_s=\int_0^d n\,dz$,

$$K_x=en_s\mu E_x-\beta K_y,\qquad K_y=en_s\mu E_y+\beta K_x .$$

Take the strip at least four widths long with the Hall probes at its middle, so that the current contacts do not short the Hall field. Then no net current crosses the strip, so $K_y=0$ and $E_y=-\beta K_x/(en_s\mu)=-BK_x/(n_sec)$. Since $I=K_xw$ and $V_H=|E_y|w$,

$$V_H=\frac{IB}{n_s e c}.$$

The Hall voltage therefore gives the number of mobile electrons per area, whatever their distribution in depth. The thickness enters only when the user divides by it. In a shorter strip the contacts lower $V_H$ at low field, to 0.93 of this value for a length of two widths and to 0.68 for a square, and the sheet density is overestimated accordingly.

If the mobility varies with depth, keep terms of first order in $B$. With $S_1=\int n\mu\,dz$ and $S_2=\int n\mu^2dz$,

$$K_x=eS_1E_x,\qquad K_y=e\left(S_1E_y+\frac Bc S_2E_x\right)=0 .$$

Hence $|E_y|=(B/c)(S_2/S_1)E_x=BK_xS_2/(ecS_1^2)$, and the measured sheet density is

$$n_H=\frac{S_1^2}{S_2}\le\int n\,dz .$$

The inequality is that of Cauchy and Schwarz applied to the functions $\sqrt n$ and $\sqrt n\,\mu$. Uneven mobility thus lowers the Hall density below the true electron count.

### 2. The depleted layer and the shortfall

Let $U(z)$ be the electron's potential energy relative to the interior, with $U(0)=U_s=1$ eV. Where $U\gg kT$ there are almost no free electrons. Take the layer $0<z<W$ as empty and the rest as neutral.

The charge density in the empty layer is $+eN$. Poisson's equation for the potential $\phi$ is $\phi''=-4\pi eN/\kappa$, and $U=-e\phi$, so

$$U''=\frac{4\pi e^2N}{\kappa}.$$

The field vanishes in the neutral interior, which gives $U'(W)=0$ and $U(W)=0$. Integrating twice,

$$U'=-\frac{4\pi e^2N}{\kappa}(W-z),\qquad U=\frac{2\pi e^2N}{\kappa}(W-z)^2 .$$

Setting $z=0$ and solving for $W$,

$$W=\sqrt{\frac{\kappa U_s}{2\pi e^2N}} .$$

In convenient units $e^2=1.4400$ eV nm and $N=1\times10^{-4}$ nm$^{-3}$, so

$$W=\sqrt{\frac{9.5\times1.00}{2\pi\times1.4400\times10^{-4}}}\ \text{nm}=102.5\ \text{nm}.$$

The electrons occupy only the thickness $d-W$. The apparent doping is

$$\frac{n_s}{d}=N\left(1-\frac Wd\right),\qquad \frac Wd=\frac{102.5}{500}=20.5\,\%.$$

The sheet density is $3.975\times10^{12}$ cm$^{-2}$ instead of $Nd=5.000\times10^{12}$ cm$^{-2}$, and the apparent doping is $7.95\times10^{16}$ cm$^{-3}$. This is the stated underestimate of about 20 percent, relative to the true $N$. To undo it, the apparent value must be multiplied by $1/(1-W/d)=1.258$, an increase of about 26 percent.

The fractional error varies as $\sqrt{U_s/N}/d$. With all donors ionised, it fades in thick or heavily doped films and grows in thin or lightly doped ones; the neutral donors of part 5, at a fixed donor depth, instead become more important as $N$ rises. That trend rests on a picture of isolated donors, which holds only below the Mott density. The empirical criterion $N^{1/3}a_B\approx0.25$, with the donor radius $a_B=2.5$ nm for the mass and dielectric constant used here, puts this near $1\times10^{18}$ cm$^{-3}$; above it the donor states overlap and the formula of part 5 does not apply. Below it, screening by the free electrons lowers the donor depth as $N$ rises, in a screened Coulomb model at 300 K from about 20 meV at $10^{17}$ to about 9 meV at $10^{18}$ cm$^{-3}$, which slows the trend without reversing it. As $d$ approaches $W$ the formula sends $n_s$ to zero, but there the assumption of a neutral interior fails. The result needs $d-W$ to be much larger than the Debye length $L_D=\sqrt{\kappa kT/(4\pi e^2N)}=11.7$ nm, which holds here.

The inputs matter moderately. With the other values fixed, $\kappa=8.9$ gives 19.8 percent and $\kappa=10.4$ gives 21.4 percent. With $\kappa=9.5$, a band bending of 0.5 eV gives 14.5 percent and 1.5 eV gives 25.1 percent.

### 3. The thermal tail

For a nondegenerate electron gas in equilibrium, $n=Ne^{-U/kT}$. Poisson's equation becomes

$$U''=\frac{4\pi e^2}{\kappa}(N-n)=\frac{4\pi e^2N}{\kappa}\left(1-e^{-U/kT}\right).$$

Multiply by $U'$. The left side is the derivative of $U'^2/2$, and the right side is the derivative of $(4\pi e^2N/\kappa)(U+kTe^{-U/kT})$. Integrating from the interior, where $U=U'=0$,

$$U'^2=\frac{8\pi e^2N}{\kappa}\left[U-kT\left(1-e^{-U/kT}\right)\right].$$

At the surface the exponential is negligible, because $U_s=1$ eV and $kT=0.02585$ eV. The number of missing electrons per area follows by integrating Poisson's equation once, with $U'$ negative at the surface and zero at the back:

$$\int_0^d(N-n)\,dz=\frac{\kappa}{4\pi e^2}|U'(0)|=\sqrt{\frac{\kappa N(U_s-kT)}{2\pi e^2}} .$$

This is $N$ times the earlier width with $U_s$ replaced by $U_s-kT$. The effective width falls from 102.5 to 101.1 nm, because the electrons that extend into the region taken as empty outnumber those missing beyond its edge.

A finite-difference solution of the nonlinear equation for this film gives $n_s=3.989\times10^{12}$ cm$^{-2}$, in agreement with $N(500-101.1\ \text{nm})$. The shortfall becomes 20.2 percent.

For $I=100$ µA and $B=0.5$ T, the Hall voltage in SI form, where the factor $c$ is absent, is

$$V_H=\frac{IB}{n_se}=\frac{10^{-4}\times0.5}{3.989\times10^{16}\times1.602\times10^{-19}}\ \text{V}=7.82\ \text{mV}.$$

### 4. Recovering the doping

In practice $n_s$ is known and $N$ is not, and $W$ itself depends on $N$. Define $b=\sqrt{\kappa U_s/(2\pi e^2)}$, so that $W=b/\sqrt N$. Then $n_s=N(d-W)$ reads

$$d\,(\sqrt N)^2-b\sqrt N-n_s=0,\qquad \sqrt N=\frac{b+\sqrt{b^2+4dn_s}}{2d}.$$

The other root is negative and is rejected. Here $b=102.5\times\sqrt{10^{-4}}=1.025$ nm$^{-1/2}$ and $n_s=0.03989$ nm$^{-2}$, so

$$\sqrt N=\frac{1.025+\sqrt{1.05+79.78}}{1000}\ \text{nm}^{-3/2}=0.01002\ \text{nm}^{-3/2}.$$

With unrounded values, $N=1.003\times10^{17}$ cm$^{-3}$. Using $U_s-kT$ in $b$ removes the remaining 0.3 percent. The method requires an independent value of the band bending; one Hall measurement cannot supply both $N$ and $U_s$. For this film, assuming $U_s=0.5$ or 1.5 eV when the true value is 1 eV returns $0.93\times10^{17}$ or $1.05\times10^{17}$ cm$^{-3}$.

### 5. When the 20 percent is not the whole error

**Neutral donors.** Suppose the donor level lies $E_d=20$ meV below the conduction band, a rough value for a shallow donor in GaN, and there are no acceptors. Counting only its ground state, an occupied donor has two spin states, so the ratio of neutral to ionised donors is $2(n/N_c)e^{E_d/kT}=n/n_1$, with $n_1=\tfrac12N_ce^{-E_d/kT}$. For an effective mass of 0.20 free-electron masses, $N_c=2.24\times10^{18}$ cm$^{-3}$ at 300 K. Neutrality requires the interior density $n_b$ to equal the density of ionised donors:

$$n_b=\frac{N}{1+n_b/n_1}\quad\Rightarrow\quad n_b=\frac{2N}{1+\sqrt{1+4N/n_1}}=0.858\,N .$$

In the depleted layer $n\to0$, so all donors there are ionised and $W$ is still set by the full $N$. Hence $n_s\approx n_b(d-W)$. The numerical solution with neutral donors included gives a total shortfall of 31.6 percent. At 450 K, with the band bending held at 1 eV, 93.0 percent of the interior donors are ionised and the shortfall is 25.7 percent. These figures depend on the donor depth. The unscreened hydrogenic value for the same mass and dielectric constant, 30 meV (Debye screening at this density would lower it to roughly 20 meV), gives 81.2 percent ionisation and a shortfall of 35.3 percent at 300 K, and a shortfall of 27.1 percent at 450 K. They also depend on the absence of acceptors: for $E_d=20$ meV at 300 K and the same net density, acceptors equal to half the donors raise the shortfall from 31.6 to 40.4 percent. Excited donor states are left out throughout. In the Debye-screened potential at this density the 2s and 2p states are bound by less than 1 meV and extend about as far as the spacing between donors, so it is doubtful that they hold electrons; counting them as bound would raise the shortfall at 300 K from about 31 to about 43 percent.

**Hall factor.** Electrons of different energy have different scattering times $\tau$, and their currents add as those of the layers did. In the relaxation-time approximation the weight is $E^{3/2}e^{-E/kT}$, from the density of states times the squared velocity. The low-field result of part 1 then becomes $n_H=n_s/r$, with $r=\langle\tau^2\rangle/\langle\tau\rangle^2$. For $\tau\propto E^{-1/2}$, as for deformation-potential scattering by acoustic phonons,

$$r=\frac{\Gamma(3/2)\,\Gamma(5/2)}{\Gamma(2)^2}=\frac{3\pi}{8}=1.178 .$$

For $\tau\propto E^{3/2}$, a simple law for ionised impurities, $r=1.933$; including the screening logarithm with $L_D=11.7$ nm lowers this to about 1.66. The two laws do not bracket $r$: with both power laws acting at equal rates at $E=kT$, $r=1.03$, or 1.02 when the screening logarithm is kept. With $r=1.178$ and full ionisation the shortfall is 32.3 percent; with neutral donors at 300 K as well, it is 41.9 percent.

**Back depletion.** A band bending of 0.5 eV at the substrate side removes a second layer of electrons. With full ionisation and $r=1$, the shortfall rises to 34.3 percent. The value 0.5 eV is only an example: it needs an interface charge of $7\times10^{11}$ cm$^{-2}$, whereas the polarisation charge at a $c$-plane interface of wurtzite GaN can be of order $10^{13}$ cm$^{-2}$ and, depending on its sign and compensation, either depletes the back or draws electrons to it. A back bending of 1, 2 or 3.4 eV, the last being about the band gap, gives 40.5, 49.0 or 57.9 percent.

**Interface conduction.** A conducting layer at the substrate, with a mobility below that of the film, acts in the opposite direction. Let it hold $2.0\times10^{12}$ cm$^{-2}$ electrons with mobility 50 cm$^2$/Vs. The formula of part 1 gives

$$n_H=\frac{(3.989\times500+2.0\times50)^2}{3.989\times500^2+2.0\times50^2}\times10^{12}\ \text{cm}^{-2}=4.38\times10^{12}\ \text{cm}^{-2},$$

and the shortfall drops to 12.5 percent. A Hall estimate close to the intended doping can therefore result from two errors that partly cancel. A denser layer reverses the sign of the error: at the same mobility, $10^{13}$ cm$^{-2}$ gives $n_H\approx1.2\,Nd$ and $10^{14}$ cm$^{-2}$ gives about $8\,Nd$, and the Hall estimate then no longer describes the film.

**Comparison with real films.** The surface band bending depends on surface treatment and must be determined for the sample. At 100 µA the film drops 0.31 V per square, so a band bending uniform along the strip presumes a surface that is not held at a fixed potential, as it would be under a gate. A strip four squares long drops 1.25 V; under a gate, the local shortfall two squares from the point where the band bending is 1 eV would be about 26 or 12.5 percent, depending on the direction of the current. At room temperature, polar optical phonons and the piezoelectric field of acoustic phonons ($\tau\propto E^{1/2}$, which alone gives $r=1.104$) also scatter the electrons, so neither power law above fixes the Hall factor of a real film. In the examples above without acceptors or excited donor states, neutral donors raise the result by about 6 to 15 percentage points, depending on temperature and donor depth, and a Hall factor of 1.178 raises it by 12, while the back depletion chosen raises it by 14 points and the dilute interface layer chosen lowers it by 8; a denser interface layer moves it far more. A Hall factor of 1.933 would move it much further. Degeneracy, breakdown and direct tunnelling are small effects for these numbers. Boltzmann statistics misstate the interior density at a given Fermi level by 1.6 percent. The surface field of 0.193 MV/cm is about 6 percent of a rough breakdown field of 3 MV/cm. Direct tunnelling through the surface barrier at the energy of the interior band edge is suppressed by about $e^{-235}$ for the sharp-edge parabola of part 2, and by about $e^{-260}$ for the potential of part 3 with its tail. Electrons reach the surface far more easily by thermal excitation near the top of the barrier, suppressed by about $e^{-U_s/kT}\approx e^{-39}$. None of these estimates covers leakage through defects or electrons trapped at charged threading dislocations. The latter need not be small: $10^9$ lines per cm$^2$, each holding half an electron per lattice period of 0.52 nm, would trap about a tenth of $N$.

The figure of 20 percent is thus the fraction of the film's electrons removed by surface depletion when the substrate side is neither depleted nor conducting. It acts as a factor of about 0.8 that multiplies the reductions from neutral donors and the Hall factor, so it is not a fixed number of percentage points. It is the whole error under the conditions of parts 1 to 4, with a long strip, a mobility uniform over the depths that hold electrons, and neither depletion nor conduction at the substrate side. Outside those conditions a total of 20 percent can still occur when the other errors cancel.

## Computed results

```
film thickness                     500 nm
donor density                      1.00e+17 cm^-3
surface band bending               1.00 eV
dielectric constant (rough)        9.5
effective mass (rough)             0.20 m0
donor depth (rough)                20 meV
mobility (rough)                   500 cm^2/Vs
temperature                        300 K
thermal energy kT                  0.02585 eV
e^2                                1.4400 eV nm
Debye length                       11.7 nm
depletion width W                  102.5 nm
W with U - kT                      101.1 nm
N d                                5.000e+12 cm^-2
sheet density N(d-W)               3.975e+12 cm^-2
sheet density, numerical           3.989e+12 cm^-2
apparent doping, formula           7.951e+16 cm^-3
apparent doping, numerical         7.977e+16 cm^-3
shortfall W/d                      20.5 %
shortfall, numerical               20.2 %
correction factor 1/(1-W/d)        1.258
current                            100 uA
magnetic field                     0.50 T
Hall voltage                       7.82 mV
recovered doping, with U           1.003e+17 cm^-3
recovered doping, with U - kT      1.000e+17 cm^-3
W/d for dielectric constant  8.9   19.8 %
W/d for dielectric constant 10.4   21.4 %
W/d for band bending 0.5 eV        14.5 %
W/d for band bending 1.5 eV        25.1 %
ionised interior donors, 300 K     85.8 %
shortfall with neutral donors, 300 K  31.6 %
ionised interior donors, 450 K     93.0 %
shortfall with neutral donors, 450 K  25.7 %
Hall factor, s = -1/2              1.178
Hall factor, s = +3/2              1.933
shortfall with factor s = -1/2     32.3 %
same plus neutral donors, 300 K    41.9 %
back band bending tried            0.5 eV
shortfall with back depletion      34.3 %
interface layer density tried      2.0e+12 cm^-2
interface layer mobility tried     50 cm^2/Vs
shortfall with interface layer     12.5 %
conduction-band density Nc         2.24e+18 cm^-3
Boltzmann-law error in density     1.6 %
surface field                      0.193 MV/cm
surface field / rough 3 MV/cm      6.4 %
tunnelling exponent                235 (no unit)
```
